**Test of the 15B interval in the d shell**

The program tests the statement that the highest-spin P and F terms of $d^2$, $d^3$, $d^7$ and $d^8$ are separated by $15B$, where $B=F_2-5F_4$, $F_2=F^2/49$, $F_4=F^4/441$ and $F^k$ are the Slater integrals. It obtains the angular integrals by quadrature, builds the Coulomb operator for all ten d spin orbitals, and identifies the terms by $L^2$ and $S^2$. It asserts that the resulting energies agree with the particle and hole mapping formulas separately in the coefficients of $F_0$, $F_2$ and $F_4$. The particle–hole identity is asserted as a matrix identity on the whole Fock space of one spin, together with the unchanged form of the orbital raising operator. For two radial functions the program also asserts $0<F^4<F^2$ and $B>0$. The output shows an interval of 15750 cm⁻¹, or 1.9528 eV, in all four configurations for model parameters with $B=1050$ cm⁻¹. For these parameters it is further asserted that the highest-spin F term is the lowest term of each configuration.

## Check in Python

```python
"""
Result under test: for d^2, d^3, d^7 and d^8 the terms of highest spin are
one F and one P term, with E(P) - E(F) = 15 B, B = F_2 - 5 F_4.
F_0 = F^0, F_2 = F^2/49, F_4 = F^4/441 are Slater parameters of the d shell.
Only the Coulomb repulsion inside one d^N configuration is included.
Independent road: the full Coulomb operator in the Fock space of ten d
spin orbitals, with terms identified by L^2 and S^2. It is compared with
energies obtained by mapping onto two electrons or two holes of one spin.
Arrays of three numbers are coefficients of (F_0, F_2, F_4).
"""
from itertools import product
from math import factorial, pi, sqrt
import numpy as np
from scipy import constants, sparse
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.special import lpmv

M_VALUES = [-2, -1, 0, 1, 2]
RANKS = [0, 2, 4]
SCALE = {0: 1.0, 2: 49.0, 4: 441.0}
nodes, weights = np.polynomial.legendre.leggauss(24)


def theta_part(l, m):
    """Polar factor of Y_lm, so that Y_lm = theta_part * exp(i m phi)."""
    p = abs(m)
    norm = sqrt((2*l + 1)/(4*pi)*factorial(l - p)/factorial(l + p))
    sign = (-1)**p if m < 0 else 1
    return sign*norm*lpmv(p, l, nodes)


def angular(k, m1, m2):
    """Matrix element <2 m1| sqrt(4 pi/(2k+1)) Y_k,m1-m2 |2 m2>."""
    q = m1 - m2
    if abs(q) > k:
        return 0.0
    integrand = theta_part(2, m1)*theta_part(k, q)*theta_part(2, m2)
    return sqrt(4*pi/(2*k + 1))*2*pi*float(np.sum(weights*integrand))


def repulsion_tensor(k):
    """<ab|1/r12|cd> per unit of the parameter F_k."""
    c = np.array([[angular(k, x, y) for y in M_VALUES] for x in M_VALUES])
    v = np.zeros((5, 5, 5, 5))
    for a, b, p, q in product(range(5), repeat=4):
        if a + b == p + q:
            v[a, b, p, q] = SCALE[k]*c[a, p]*c[q, b]
    return v


def annihilators(count):
    """Fermion annihilation operators as sparse matrices."""
    parity = sparse.csr_matrix(np.diag([1.0, -1.0]))
    lower = sparse.csr_matrix(np.array([[0.0, 1.0], [0.0, 0.0]]))
    unit = sparse.identity(2, format="csr")
    result = []
    for j in range(count):
        op = sparse.identity(1, format="csr")
        for i in range(count):
            factor = parity if i < j else (lower if i == j else unit)
            op = sparse.kron(op, factor, format="csr")
        result.append(op)
    return result


def coulomb(v, spin_sets):
    """Half the sum of <ab|cd> a+ b+ d c over orbitals and spins."""
    total = sparse.csr_matrix(spin_sets[0][0].shape)
    entries = np.argwhere(np.abs(v) > 1e-12)
    for s, t in product(spin_sets, repeat=2):
        for a, b, c, d in entries:
            total = total + 0.5*v[a, b, c, d]*(s[a].T @ t[b].T @ t[d] @ s[c])
    return total.tocsr()


def orbital_raising(spin_sets):
    total = sparse.csr_matrix(spin_sets[0][0].shape)
    for s in spin_sets:
        for i in range(4):
            m = M_VALUES[i]
            total = total + sqrt(6 - m*(m + 1))*(s[i + 1].T @ s[i])
    return total.tocsr()


def show(values):
    return "  ".join(f"{round(float(x), 6) + 0.0:g}" for x in values)


tensors = [repulsion_tensor(k) for k in RANKS]


def direct(m1, m2):
    i, j = m1 + 2, m2 + 2
    return np.array([v[i, j, i, j] for v in tensors])


def exchange(m1, m2):
    i, j = m1 + 2, m2 + 2
    return np.array([v[i, j, j, i] for v in tensors])


# Pair energies from determinants of two parallel-spin electrons
pairs = [(2, 1), (2, -1), (1, 0)]
determinant = {p: direct(*p) - exchange(*p) for p in pairs}
pair_energy = {"F": determinant[(2, 1)]}
pair_energy["P"] = (determinant[(2, -1)] + determinant[(1, 0)]
                    - pair_energy["F"])
mean_pair = (7*pair_energy["F"] + 3*pair_energy["P"])/10
f0_unit = np.array([1.0, 0.0, 0.0])
b_coefficients = np.array([0.0, 1.0, -5.0])

# Filled one-spin subshell: energy and field on either spin
filled = sum(direct(x, y) - exchange(x, y)
             for x in M_VALUES for y in M_VALUES if x < y)
assert np.allclose(filled, 10*mean_pair, atol=1e-9)
for index, v in enumerate(tensors):
    direct_field = np.einsum("abcb->ac", v)
    same_field = direct_field - np.einsum("abbc->ac", v)
    assert np.allclose(same_field, 4*mean_pair[index]*np.eye(5), atol=1e-9)
    assert np.allclose(direct_field, 5*f0_unit[index]*np.eye(5), atol=1e-9)

# Particle-hole identity on the whole Fock space of one spin
electron = annihilators(5)
hole = [(-1)**abs(m)*electron[4 - i].T.tocsr()
        for i, m in enumerate(M_VALUES)]
hole_number = sum((h.T @ h).toarray() for h in hole)
identity_error = 0.0
for index, v in enumerate(tensors):
    left = coulomb(v, [electron]).toarray()
    right = (filled[index]*np.eye(32) - 4*mean_pair[index]*hole_number
             + coulomb(v, [hole]).toarray())
    identity_error = max(identity_error, float(np.abs(left - right).max()))
assert identity_error < 1e-8
assert np.allclose(orbital_raising([electron]).toarray(),
                   orbital_raising([hole]).toarray(), atol=1e-10)

# Full d-shell problem with both spins
modes = annihilators(10)
up, down = modes[:5], modes[5:]
hamiltonians = [coulomb(v, [up, down]) for v in tensors]
number = sum(a.T @ a for a in modes).diagonal()
l_z = sum(m*(s[i].T @ s[i]) for s in (up, down)
          for i, m in enumerate(M_VALUES))
l_plus = orbital_raising([up, down])
l_squared = (l_plus.T @ l_plus + l_z @ l_z + l_z).tocsr()
s_z = 0.5*sum(up[i].T @ up[i] - down[i].T @ down[i] for i in range(5))
s_plus = sum(up[i].T @ down[i] for i in range(5))
s_squared = (s_plus.T @ s_plus + s_z @ s_z + s_z).tocsr()

parameters = np.array([160000.0, 1600.0, 110.0])  # chosen, in cm^-1
full_terms = {}
for n in (2, 3, 7, 8):
    sector = np.flatnonzero(np.abs(number - n) < 1e-9)
    blocks = [h[sector][:, sector].toarray() for h in hamiltonians]
    l2 = l_squared[sector][:, sector].toarray()
    s2 = s_squared[sector][:, sector].toarray()
    spin = min(n, 10 - n)/2
    top = 100*spin*(spin + 1)
    # The factor 100 separates different spins in a joint diagonalization.
    labels, vectors = np.linalg.eigh(100*s2 + l2)
    assert np.sum(labels > top - 1) == round(10*(2*spin + 1))
    for name, l in (("P", 1), ("F", 3)):
        chosen = np.abs(labels - top - l*(l + 1)) < 1e-6
        states = vectors[:, chosen]
        assert states.shape[1] == round((2*spin + 1)*(2*l + 1))
        coefficients = []
        for block in blocks:
            acted = block @ states
            energy = np.sum(states*acted)/states.shape[1]
            assert np.allclose(acted, energy*states, atol=1e-7)
            coefficients.append(energy)
        full_terms[n, name] = np.array(coefficients)
    # With the example parameters the F term is the lowest of all terms.
    example = sum(p*b for p, b in zip(parameters, blocks))
    lowest = np.linalg.eigvalsh(example)[0]
    assert abs(lowest - full_terms[n, "F"] @ parameters) < 1e-3

# Mapping formulas against the full diagonalization
shift = {2: 0*mean_pair,
         3: 2*mean_pair,
         7: 10*mean_pair + 10*f0_unit,
         8: 12*mean_pair + 15*f0_unit}
for n in shift:
    for name in ("F", "P"):
        assert np.allclose(full_terms[n, name],
                           shift[n] + pair_energy[name], atol=1e-7)
    interval = full_terms[n, "P"] - full_terms[n, "F"]
    assert np.allclose(interval, 15*b_coefficients, atol=1e-7)

# Sign of B for two different nodeless radial shapes
r = np.linspace(1e-5, 45.0, 60001)
ratios = []
for radial in (r**3*np.exp(-r), r**3*(np.exp(-r) + 6*np.exp(-4*r))):
    density = radial**2/trapezoid(radial**2, r)
    slater = {}
    for k in (2, 4):
        inner = cumulative_trapezoid(density*r**k, r, initial=0)
        slater[k] = 2*trapezoid(density*inner/r**(k + 1), r)
    assert 0 < slater[4] < slater[2]
    assert slater[2]/49 - 5*slater[4]/441 > 0
    ratios.append(slater[4]/slater[2])

print("Angular factors, m = 0, 1, 2 (dimensionless)")
print("  7 c2(m,m):", show(7*angular(2, m, m) for m in (0, 1, 2)))
print("  21 c4(m,m):", show(21*angular(4, m, m) for m in (0, 1, 2)))
print("Coefficients of F_0, F_2, F_4 (dimensionless)")
for p in pairs:
    print(f"  J{p}: {show(direct(*p))};  K{p}: {show(exchange(*p))}")
    print(f"  J-K for determinant {p}: {show(determinant[p])}")
for name in ("F", "P"):
    print(f"  parallel pair {name}: {show(pair_energy[name])}")
print("  mean parallel pair:", show(mean_pair))
print("  filled spin subshell:", show(filled))
print("  same-spin field of filled subshell:", show(4*mean_pair))
print("Full diagonalization, coefficients of F_0, F_2, F_4")
for n in shift:
    for name in ("F", "P"):
        print(f"  d^{n} highest-spin {name}: {show(full_terms[n, name])}")
print(f"Particle-hole identity, error below 1e-8: {identity_error < 1e-8}")
print("F^4/F^2 for radial function R = r^2 exp(-r):", f"{ratios[0]:.3f}")
print("F^4/F^2 for R = r^2 [exp(-r) + 6 exp(-4r)]:", f"{ratios[1]:.3f}")

b_value = b_coefficients @ parameters
print("Worked example, model parameters")
for name, value in zip(("F_0", "F_2", "F_4"), parameters):
    print(f"  {name} = {value:.0f} cm^-1")
print(f"  F^2 = {49*parameters[1]:.0f} cm^-1")
print(f"  F^4 = {441*parameters[2]:.0f} cm^-1")
print(f"  B = {b_value:.0f} cm^-1")
print(f"  mean parallel pair energy = {mean_pair @ parameters:.0f} cm^-1")
print(f"  filled spin subshell energy = {filled @ parameters:.0f} cm^-1")
for n in shift:
    e_f = full_terms[n, "F"] @ parameters
    e_p = full_terms[n, "P"] @ parameters
    print(f"  d^{n}: E(F) = {e_f:.0f}, E(P) = {e_p:.0f}, "
          f"E(P)-E(F) = {e_p - e_f:.0f} cm^-1")
to_ev = 100*constants.h*constants.c/constants.e
print(f"  15 B = {15*b_value:.0f} cm^-1 = {15*b_value*to_ev:.4f} eV")
print("success")
```

It prints:

```
Angular factors, m = 0, 1, 2 (dimensionless)
  7 c2(m,m): 2  1  -2
  21 c4(m,m): 6  -4  1
Coefficients of F_0, F_2, F_4 (dimensionless)
  J(2, 1): 1  -2  -4;  K(2, 1): 0  6  5
  J-K for determinant (2, 1): 1  -8  -9
  J(2, -1): 1  -2  -4;  K(2, -1): 0  0  35
  J-K for determinant (2, -1): 1  -2  -39
  J(1, 0): 1  2  -24;  K(1, 0): 0  1  30
  J-K for determinant (1, 0): 1  1  -54
  parallel pair F: 1  -8  -9
  parallel pair P: 1  7  -84
  mean parallel pair: 1  -3.5  -31.5
  filled spin subshell: 10  -35  -315
  same-spin field of filled subshell: 4  -14  -126
Full diagonalization, coefficients of F_0, F_2, F_4
  d^2 highest-spin F: 1  -8  -9
  d^2 highest-spin P: 1  7  -84
  d^3 highest-spin F: 3  -15  -72
  d^3 highest-spin P: 3  0  -147
  d^7 highest-spin F: 21  -43  -324
  d^7 highest-spin P: 21  -28  -399
  d^8 highest-spin F: 28  -50  -387
  d^8 highest-spin P: 28  -35  -462
Particle-hole identity, error below 1e-8: True
F^4/F^2 for radial function R = r^2 exp(-r): 0.652
F^4/F^2 for R = r^2 [exp(-r) + 6 exp(-4r)]: 0.648
Worked example, model parameters
  F_0 = 160000 cm^-1
  F_2 = 1600 cm^-1
  F_4 = 110 cm^-1
  F^2 = 78400 cm^-1
  F^4 = 48510 cm^-1
  B = 1050 cm^-1
  mean parallel pair energy = 150935 cm^-1
  filled spin subshell energy = 1509350 cm^-1
  d^2: E(F) = 146210, E(P) = 161960, E(P)-E(F) = 15750 cm^-1
  d^3: E(F) = 448080, E(P) = 463830, E(P)-E(F) = 15750 cm^-1
  d^7: E(F) = 3255560, E(P) = 3271310, E(P)-E(F) = 15750 cm^-1
  d^8: E(F) = 4357430, E(P) = 4373180, E(P)-E(F) = 15750 cm^-1
  15 B = 15750 cm^-1 = 1.9528 eV
success
```
